\section*{Error of the Quasi-Steady Law of Internal Oxidation}

\section*{Problem}

A dilute alloy A--B occupies the half-space $x>0$. From time $t=0$ its surface is held at a fixed atom fraction $N_s$ of dissolved oxygen. The oxygen diffuses inward with constant diffusivity $D$ and precipitates the solute B, initially at atom fraction $N_B$, as the oxide $\mathrm{BO}_\nu$. No external scale grows. The solute does not move, and the oxide is so stable that precipitation is complete at a sharp front at depth $X(t)$, with $X(0)=0$. A simple estimate of $X$ assumes that the dissolved oxygen behind the front has a straight-line profile at each moment.

\begin{enumerate}
\item[(a)] Find the depth $X_{\rm qs}(t)$ given by this quasi-steady assumption.
\item[(b)] Estimate its relative error in squared depth when the surface holds little dissolved oxygen compared with the oxygen needed for precipitation.
\item[(c)] Solve the moving-front problem without the straight-line assumption. Find the next term of the error, and bounds that hold for any oxygen content.
\item[(d)] Evaluate the error for nickel with 0.10 at.\% hafnium held for 20 h at 1273 K in a mixture of nickel and nickel oxide powders.
\item[(e)] Decide when slow diffusion of the solute matters more than the error found in (b).
\end{enumerate}

\section*{Solution}

\subsection*{(a) The quasi-steady law}

Let $N(x,t)$ be the atom fraction of dissolved oxygen. The alloy is dilute, so the number of host atoms per volume is taken as constant and atom fractions serve as concentrations. Behind the front no free solute is left, and the oxygen simply diffuses:
\begin{equation}
N_t=D N_{xx},\qquad N(0,t)=N_s,\qquad N(X,t)=0 .
\label{eq:diff}
\end{equation}
Subscripts $t$ and $x$ denote derivatives. When the front advances by $dX$, it binds $\nu N_B\,dX$ of oxygen per unit area, which must arrive by diffusion. The dissolved oxygen vanishes at the front, so none is needed to fill the newly crossed layer, and
\begin{equation}
\nu N_B \dot X=-D N_x(X,t).
\label{eq:front}
\end{equation}
The quasi-steady assumption drops $N_t$. Then $N=N_s(1-x/X)$ and the gradient is $-N_s/X$. With
\begin{equation}
\varepsilon=\frac{N_s}{\nu N_B},
\end{equation}
the ratio of surface dissolved oxygen to the oxygen needed for precipitation, the front balance becomes $X\dot X=\varepsilon D$. Integration from $X(0)=0$ gives
\begin{equation}
X_{\rm qs}^2=2\varepsilon D t .
\label{eq:qs}
\end{equation}

\subsection*{(b) The leading error}

The neglected effect is storage: some of the incoming oxygen stays dissolved behind the front. Its cost in depth follows from the first moment of the profile. Differentiate $\int_0^X xN\,dx$. The moving upper limit contributes $XN(X,t)\dot X=0$, and integration by parts gives
\begin{align}
\frac{d}{dt}\int_0^X xN\,dx
&=D\int_0^X xN_{xx}\,dx
=D\big[xN_x\big]_0^X-D\int_0^X N_x\,dx \nonumber\\
&=DXN_x(X,t)-D\,[0-N_s]
=-\nu N_B X\dot X+DN_s .
\end{align}
The last step uses (\ref{eq:front}). Integration over time gives an identity of the full model,
\begin{equation}
\tfrac12\nu N_B X^2+\int_0^X xN\,dx=DN_s t .
\label{eq:moment}
\end{equation}
For a straight profile the integral is
\begin{equation}
N_s\int_0^X x\Big(1-\frac xX\Big)dx
=N_sX^2\Big(\frac12-\frac13\Big)=\frac{N_sX^2}{6}.
\end{equation}
Insert this in (\ref{eq:moment}) and divide by $\nu N_B/2$:
\begin{equation}
X^2\Big(1+\frac{\varepsilon}{3}\Big)\simeq 2\varepsilon Dt=X_{\rm qs}^2 .
\label{eq:third}
\end{equation}
At equal time, the squared depth is therefore overestimated by about $\varepsilon/3$, relative to its true value in this model. The depth itself is overestimated by about $\varepsilon/6$, because $\sqrt{1+\varepsilon/3}\simeq1+\varepsilon/6$.

Using the straight profile here is consistent, because its own error is of order $\varepsilon$ and the moment term already carries a factor $\varepsilon$. To see this, put the straight profile into $N_t$ and use $X\dot X\simeq\varepsilon D$. With $s=x/X$,
\begin{equation}
N_t=N_s\frac{x\dot X}{X^2}
\quad\Rightarrow\quad
\frac{\partial^2}{\partial s^2}\frac{N}{N_s}
=\frac{X^2N_t}{DN_s}=\frac{X\dot X}{D}\,s\simeq\varepsilon s .
\end{equation}
Integrating twice, with the values 1 at $s=0$ and 0 at $s=1$, gives
\begin{equation}
\frac{N}{N_s}\simeq 1-s+\frac{\varepsilon}{6}(s^3-s).
\label{eq:pert}
\end{equation}

This profile also explains why the answer is not $\varepsilon/2$. The dissolved oxygen behind the front amounts to about $N_sX/2$. If one equates the surface flux of the straight profile, $DN_s/X$, to the total uptake $(\nu N_B+N_s/2)\dot X$, the result is $X^2(1+\varepsilon/2)=2\varepsilon Dt$. But storage also bends the profile. From (\ref{eq:pert}), the gradient relative to that of the straight line is
\begin{equation}
1+\frac{\varepsilon}{6}\ \text{at the surface},\qquad
1-\frac{\varepsilon}{3}\ \text{at the front}.
\end{equation}
The difference, $\varepsilon/2$, feeds the storage. To leading order in $\varepsilon$, one third of that supply comes from an increased intake at the surface, and the other two thirds are taken from the front. The front flux sets the growth rate, so the front loses $\varepsilon/3$.

\subsection*{(c) The full moving-front solution}

The problem contains no fixed length, which suggests $X=2g\sqrt{Dt}$ with a constant $g$. The function $\operatorname{erf}[x/(2\sqrt{Dt})]$ satisfies the diffusion equation, and the boundary values in (\ref{eq:diff}) are met by
\begin{equation}
N=N_s\left[1-\frac{\operatorname{erf}\big(x/2\sqrt{Dt}\big)}{\operatorname{erf}g}\right].
\label{eq:profile}
\end{equation}
Its gradient at the front is $-N_s e^{-g^2}/(\sqrt{\pi Dt}\,\operatorname{erf}g)$, and $\dot X=g\sqrt{D/t}$. The front balance (\ref{eq:front}) then reads
\begin{equation}
\nu N_B\,g\sqrt{\frac Dt}=\frac{DN_s\,e^{-g^2}}{\sqrt{\pi Dt}\,\operatorname{erf}g}
\quad\Rightarrow\quad
\sqrt\pi\,g\,e^{g^2}\operatorname{erf}g=\varepsilon .
\label{eq:g}
\end{equation}
The left side rises steadily from zero to infinity, so each $\varepsilon>0$ gives one $g$.

\paragraph{Series.} Let $F(g)=e^{g^2}\int_0^g e^{-u^2}du$, so that (\ref{eq:g}) is $\varepsilon=2gF$. Differentiation gives $F'=1+2gF$ with $F(0)=0$. Substituting $F=\sum_n a_n g^{2n+1}$ yields $a_0=1$ and $(2n+1)a_n=2a_{n-1}$, hence $a_n=2^n/(2n+1)!!$. With $y=2g^2=X^2/(2Dt)$,
\begin{equation}
\varepsilon=\sum_{n\ge0}\frac{y^{n+1}}{(2n+1)!!}
=y+\frac{y^2}{3}+\frac{y^3}{15}+\dots
\end{equation}
The ratio of squared depths at equal time is
\begin{equation}
R=\frac{X_{\rm qs}^2}{X^2}=\frac{\varepsilon}{y}
=1+\frac y3+\frac{y^2}{15}+\dots
\label{eq:R}
\end{equation}
To second order, $y=\varepsilon-y^2/3-\dots=\varepsilon-\varepsilon^2/3+O(\varepsilon^3)$. Therefore
\begin{equation}
R-1=\frac{\varepsilon}{3}-\frac{\varepsilon^2}{9}+\frac{\varepsilon^2}{15}+O(\varepsilon^3)
=\frac{\varepsilon}{3}-\frac{2\varepsilon^2}{45}+O(\varepsilon^3).
\label{eq:two}
\end{equation}
The second term is small compared with the first: their ratio is $2\varepsilon/15$. This is why $\varepsilon/3$ remains useful when $\varepsilon$ is no longer very small.

\paragraph{Upper bound.} The error function is concave for positive argument, so the profile (\ref{eq:profile}) is convex and lies below the straight line joining its ends. Its first moment is then less than $N_sX^2/6$, and the identity (\ref{eq:moment}) gives $R<1+\varepsilon/3$ for every $\varepsilon>0$.

\paragraph{Lower bound.} The two-term formula lies below $R$. To show this, write $\varepsilon=yR$ and expand
\begin{equation}
R-1-\frac{yR}{3}+\frac{2y^2R^2}{45}
\label{eq:lower}
\end{equation}
in powers of $y$. The coefficient of $y$ is $\frac13-\frac13=0$, and that of $y^2$ is $\frac1{15}-\frac19+\frac2{45}=0$. For $n\ge3$, the coefficient of $y^{n-2}$ in $R^2$ is at least $2/(2n-3)!!$, from the two products of the leading 1 with the term in $y^{n-2}$. The coefficient of $y^n$ in (\ref{eq:lower}) is therefore at least
\begin{equation}
\frac{1}{(2n+1)!!}-\frac{1}{3(2n-1)!!}+\frac{4}{45(2n-3)!!}
=\frac{1}{(2n+1)!!}+\frac{8n-19}{45(2n-1)!!}>0 .
\end{equation}
Here $(2n-1)!!=(2n-1)(2n-3)!!$ was used. Together,
\begin{equation}
\frac{\varepsilon}{3}-\frac{2\varepsilon^2}{45}<R-1<\frac{\varepsilon}{3}
\qquad(\varepsilon>0).
\label{eq:bounds}
\end{equation}

The table compares the solution of (\ref{eq:g}) with its two bounds.

\begin{center}
\begin{tabular}{cccc}
\hline
$\varepsilon$ & $R-1$ (\%) & $\varepsilon/3$ (\%) & two terms (\%)\\
\hline
0.01 & 0.333 & 0.333 & 0.333\\
0.10 & 3.29 & 3.33 & 3.29\\
0.25 & 8.08 & 8.33 & 8.06\\
0.50 & 15.7 & 16.7 & 15.6\\
1.00 & 30.0 & 33.3 & 28.9\\
2.00 & 56.0 & 66.7 & 48.9\\
\hline
\end{tabular}
\end{center}

A direct simulation on a fixed grid, with diffusion and instant precipitation in each cell and no assumed similarity form, gave $R=1.0806$ at $\varepsilon=0.25$ and $1.3001$ at $\varepsilon=1$. Equation (\ref{eq:g}) gives $1.0808$ and $1.3005$.

For $\varepsilon\gg1$ the quasi-steady law fails in form as well as in size. There $\operatorname{erf}g\simeq1$, and (\ref{eq:g}) becomes $g^2+\ln g\simeq\ln(\varepsilon/\sqrt\pi)$. At fixed $D$ and $t$ the squared depth $4g^2Dt$ then grows roughly as the logarithm of $\varepsilon$, whereas (\ref{eq:qs}) makes it proportional to $\varepsilon$. Most of the oxygen is then needed to build up the dissolved profile, and precipitation is a minor drain.

\subsection*{(d) Dilute nickel--hafnium}

The powder mixture holds the oxygen pressure at the value where nickel and its oxide coexist, so no nickel oxide scale should thicken on the alloy. The precipitate is $\mathrm{HfO_2}$, so $\nu=2$. Rough typical inputs are $N_s=5\times10^{-4}$ and $D=1\times10^{-8}\ \mathrm{cm^2/s}$. Then
\begin{equation}
\varepsilon=\frac{5\times10^{-4}}{2\times10^{-3}}=0.25,\qquad
t=20\times3600\ \mathrm{s}=7.2\times10^4\ \mathrm{s},
\end{equation}
and the quasi-steady depth follows from
\begin{equation}
X_{\rm qs}^2=2(0.25)(10^{-8})(7.2\times10^4)\ \mathrm{cm^2}
=3.6\times10^{-4}\ \mathrm{cm^2},\qquad X_{\rm qs}=189.7\ \mu\mathrm m .
\end{equation}
Equation (\ref{eq:g}) gives $g=0.3401$, so
\begin{equation}
X=2(0.3401)\sqrt{7.2\times10^{-4}}\ \mathrm{cm}=182.5\ \mu\mathrm m .
\end{equation}
The quasi-steady depth is too large by $7.2\ \mu\mathrm m$, or 4.0\%, against the estimate $\varepsilon/6=4.2\%$. In squared depth the error is 8.1\%, against $\varepsilon/3=8.3\%$. The tenths of a micrometre serve to show the difference between the two models; the rough inputs do not fix the depth itself so closely.

The oxygen budget can be read from the same solution. Relative to the straight line, the gradient is 1.039 at the surface and 0.925 at the front. The difference, taken before rounding, is 0.113. The dissolved content is $0.490\,N_sX$, and it grows at a rate which, in units of the straight-line flux $DN_s/X$, is $0.490\,X\dot X/D=0.490\,y$. With $y=\varepsilon/R=0.231$ this is also 0.113.

The error matters when a measured depth is used to find the oxygen permeability $N_sD$. The quasi-steady law gives $\nu N_BX^2/(2t)$, which is the true permeability divided by $R$. In this example the inferred value is 7.5\% too low, relative to the true one.

\subsection*{(e) When the solute moves}

Let the solute have diffusivity $D_B$, and let $\varphi=D/D_B$. Solute ahead of the front now diffuses back toward it. Its atom fraction $C(x,t)$ vanishes at the front and tends to $N_B$ far away:
\begin{equation}
C=N_B\left[1-\frac{\operatorname{erfc}\big(x/2\sqrt{D_Bt}\big)}{\operatorname{erfc}(g\sqrt\varphi)}\right],
\qquad x>X .
\end{equation}
Both dissolved species vanish at the front, so the front's motion adds no term to the balance. The oxygen flux must equal $\nu$ times the solute flux:
\begin{equation}
\frac{DN_s\,e^{-g^2}}{\sqrt{\pi Dt}\,\operatorname{erf}g}
=\nu\,\frac{D_BN_B\,e^{-\varphi g^2}}{\sqrt{\pi D_Bt}\,\operatorname{erfc}(g\sqrt\varphi)} .
\end{equation}
Divide by $\nu N_B\sqrt{D_B/(\pi t)}$ and rearrange:
\begin{equation}
\varepsilon\sqrt\varphi\;e^{\varphi g^2}\operatorname{erfc}(g\sqrt\varphi)
=e^{g^2}\operatorname{erf}g .
\label{eq:mobile}
\end{equation}
For large $z$, $e^{z^2}\operatorname{erfc}z\simeq(1-1/2z^2)/(\sqrt\pi z)$. With $z=g\sqrt\varphi$ and $2g^2=y$, multiplying (\ref{eq:mobile}) by $\sqrt\pi g$ gives
\begin{equation}
\varepsilon\Big(1-\frac{1}{\varphi y}\Big)\simeq y\Big(1+\frac y3\Big)
\quad\Rightarrow\quad
R-1\simeq\frac{\varepsilon}{3}+\frac{1}{\varepsilon\varphi},
\label{eq:sum}
\end{equation}
valid for $\varepsilon\ll1$ and $\varepsilon\varphi\gg1$. Both corrections make the quasi-steady depth too large, but they depend on $\varepsilon$ in opposite ways. A solute-rich alloy has little dissolved oxygen to store, but its front moves slowly and gives the solute time to arrive. The terms are equal at $\varepsilon=\sqrt{3/\varphi}$. There the derivative $1/3-1/(\varepsilon^2\varphi)$ also vanishes, so the sum has its minimum, $2/\sqrt{3\varphi}$. Below this $\varepsilon$, solute diffusion is the larger error.

The grid simulation with a mobile solute, at $\varepsilon=0.5$ and $\varphi=20$, gave $R=1.254$. Equation (\ref{eq:mobile}) gives 1.264, and the immobile result is 1.157. The grid locates the front to about one cell in 120, or roughly 2\% in squared depth, so the agreement is within its resolution.

For hafnium in nickel take $D_B=1\times10^{-11}\ \mathrm{cm^2/s}$, again a rough value, so that $\varphi=1000$. At $\varepsilon=0.25$, solute motion raises the overestimate from 8.1\% to 8.5\%. The addition is nearly proportional to $D_B$, which is uncertain: (\ref{eq:mobile}) gives a total of 8.2\% for $D_B=3\times10^{-12}$ and 11.0\% for $7\times10^{-11}\ \mathrm{cm^2/s}$. At this $\varphi$ the least total overestimate is 3.6\%, near $\varepsilon=0.054$. With $N_s$ fixed, the storage error alone would fall to 1\% at $\varepsilon=0.030$, which requires 0.83 at.\% hafnium in solution. But there $1/(\varepsilon\varphi)$ is about 3\%, and the immobile-solute theory no longer describes the main error.

\section*{The real alloy}

The chosen alloy is very dilute, which makes $\varepsilon$ large. With 2.5 at.\% of a solute that forms $\mathrm{BO_2}$ and the same $N_s$, $\varepsilon$ would be 0.01 and the storage error only 0.3\%. This does not make the quasi-steady law accurate: if the oxide still formed inside the alloy and $\varphi$ were again 1000, solute motion would by (\ref{eq:sum}) add about 10\% (9.3\% from (\ref{eq:mobile})). With the molar volumes used below, the oxide would then also fill about 8\% of the volume and obstruct the oxygen flux by a comparable amount, which the model omits. The value 0.25 is itself only as good as $N_s$: doubling $N_s$ doubles $\varepsilon$ and nearly doubles the error. Furnace temperature is a comparable concern. If the permeability has an activation energy of roughly 2.3 eV, a furnace 4.7 K too hot raises it by the same 8.1\%. Grain boundaries can also carry oxygen. For boundaries 0.5 nm wide, parallel to the flux, in cubic grains of 100 $\mu$m, the boundary area fraction is about $10^{-5}$. With equal oxygen solubility in boundary and lattice, a diffusivity ratio of about $8\times10^3$ would add a flux equal to 8.1\% of the lattice flux.

Two other assumptions cost less here. With rough molar volumes of 22 and 6.6 $\mathrm{cm^3/mol}$ for oxide and nickel, the precipitates fill 0.33\% of the volume. Compact particles should reduce the oxygen flux by an amount of that order; plates lying across the flux could block more. For the oxygen level at the front, take a rough free-energy gain of 4.0 eV per $\mathrm{HfO_2}$, referred to dissolved hafnium extrapolated to unit atom fraction and to dissolved oxygen at its surface level. If $r$ is the oxygen level at the front divided by that at the surface, mass action requires $N_B r^2=e^{-4.0\,\mathrm{eV}/k_BT}$ where precipitation begins, with $k_B$ the Boltzmann constant and $T$ the temperature. This gives $r$ near $4\times10^{-7}$, so setting the level to zero is harmless. Slow oxygen exchange at the surface, supersaturation before nucleation, and fast oxygen transport along the interfaces between oxide and metal are left out and have not been sized. The full set of values is in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GENERAL RESULT: overestimate of squared depth, R - 1
eps  0.01: full model   0.333 %, eps/3   0.333 %, two terms   0.333 %
eps  0.10: full model   3.291 %, eps/3   3.333 %, two terms   3.289 %
eps  0.25: full model   8.079 %, eps/3   8.333 %, two terms   8.056 %
eps  0.50: full model  15.727 %, eps/3  16.667 %, two terms  15.556 %
eps  1.00: full model  30.047 %, eps/3  33.333 %, two terms  28.889 %
eps  2.00: full model  56.015 %, eps/3  66.667 %, two terms  48.889 %
Simulation, immobile solute, eps 0.25: R = 1.0806, formula 1.0808
Simulation, immobile solute, eps 1.00: R = 1.3001, formula 1.3005
Simulation, mobile solute, eps 0.5, phi 20: R = 1.2541, formula 1.2636
Immobile formula at eps 0.5: R = 1.1573
EXAMPLE: Ni-Hf in a Ni/NiO pack (rough inputs)
Temperature: 1273 K; time: 20 h
Surface oxygen atom fraction: 5.0e-04
Hafnium content: 0.10 at.%; nu = 2
Oxygen diffusivity: 1.0e-08 cm2/s
Hafnium diffusivity: 1.0e-11 cm2/s
eps: 0.2500; front constant g: 0.34008
Quasi-steady depth: 189.74 um
Full-model depth: 182.51 um
Depth difference: 7.23 um
Squared-depth overestimate: 8.079 %
Estimate eps/3: 8.333 %
Depth overestimate: 3.961 %; eps/6: 4.167 %
Inferred permeability too low by: 7.475 %
Surface gradient / straight-line gradient: 1.03869
Front gradient / straight-line gradient: 0.92525
Dissolved content / (N_s X): 0.49044
First moment / (N_s X^2): 0.16158; straight line 0.16667
eps for 1 % error: 0.03012
Hafnium for 1 % error: 0.830 at.%
NEGLECTED EFFECTS
Diffusivity ratio phi: 1000
Overestimate with mobile solute: 8.511 %
Added by solute motion: 0.431 %; 1/(eps phi): 0.400 %
Least total overestimate at this phi: 3.64 % at eps 0.0542; 2/sqrt(3 phi): 3.65 %
Molar volumes: HfO2 22, Ni 6.6 cm3/mol
Oxide volume fraction: 0.333 %
Precipitation free energy gain: 4.0 eV per HfO2
Front oxygen / surface oxygen: 3.8e-07
Permeability activation energy: 2.3 eV
Temperature error equal to correction: 4.73 K
Boundary width: 0.5 nm; grain: 100 um
Boundary/lattice diffusivity ratio to match: 8.1e+03
\end{verbatim}
